**Write error of a single-spin memory cell under a long spin-torque pulse**

For large stability factor \(\Delta\) and overdrive \(i>1\), the write error is \(W\simeq\Delta K(i)\,[(i-1)/i]\,e^{-2\lambda t}\), where \(t\) is the pulse length, \(\lambda\) the growth rate of small angles and \(K(i)\) comes from the motion to the equator. Without noise during the pulse the factor \((i-1)/i\) is absent. The program asserts \(K\) against the vector equation of motion at \(i=2\) and against quadrature at five overdrives. It asserts the law for noise before the pulse against the full Boltzmann distribution and the nonlinear motion. A Fokker-Planck solution over the whole sphere tests the growth of the mean square angle, the noise factor, the proportionality to \(\Delta\), and the decay rate with its first finite-\(\Delta\) correction. The computed error divided by the leading law is 0.89 at \(\Delta=61\), 0.97 at 240 and 0.99 at 960. For the example cell at \(i=2\), the law gives an error of \(10^{-6}\) at 14.4 ns and one further decade per 1.87 ns. The output also sizes finite-\(\Delta\) effects and, to leading order, parameter spread and the hotter noise caused by Joule heating. Warming also lowers \(M_s\) and \(B_k\), which can change the error much more and is not included. The growth rate printed for the first nonuniform mode includes exchange but no dipolar fields. It is the small difference of two nearly equal fields, 0.35 T and 0.332 T, and dipolar fields of a few hundredths of a tesla can reverse its sign. It therefore does not settle whether this mode grows or decays.

## Program and output

```python
"""
Write error of a perpendicular spin-torque memory cell (single-spin model).

Result under test, for stability factor delta >> 1 and a long pulse t:
    W = delta * K(i) * F * exp(-2*lam*t),   lam = G*(i - 1)
    K(i) = 2**(2i/(i+1)) * ((i-1)/i)**(2/(i+1))
    F = 1 if thermal noise acts only before the pulse,
    F = (i-1)/i if it also acts during the pulse.
Symbols: i = current / critical current, G = alpha*gamma*Bk/(1+alpha^2),
theta = angle from the initial easy direction, u = cos(theta),
energy = delta*kB*T*sin(theta)^2, W = probability of u > 0 at pulse end.
The slowest decay rate has the finite-delta correction G*(3-i)/(delta*(i-1)).
Dimensionless time tau = G*t is used in the Fokker-Planck solver.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.sparse import diags, identity
from scipy.sparse.linalg import splu
from scipy.special import jnp_zeros


def prefactor(i):
    return 2 ** (2 * i / (i + 1)) * ((i - 1) / i) ** (2 / (i + 1))


def write_error(delta, i, damping_rate, t):
    """Derived law with noise during the pulse, kept below one."""
    x = delta * prefactor(i) * (i - 1) / i
    return -np.expm1(-x * np.exp(-2 * damping_rate * (i - 1) * t))


# ---------- inputs: rough values typical of a CoFeB/MgO cell ----------
diameter, thickness = 35e-9, 1.5e-9       # m
Ms, Bk, alpha = 1.0e6, 0.35, 0.01         # A/m, T, 1
efficiency, T, drive = 0.6, 300.0, 2.0    # 1, K, 1
target = 1e-6
gamma = const.physical_constants["electron gyromag. ratio"][0] * 1e-9  # rad/(ns T)

area = np.pi * diameter ** 2 / 4
volume = area * thickness
barrier_energy = 0.5 * Ms * Bk * volume
delta = barrier_energy / (const.k * T)
G = alpha * gamma * Bk / (1 + alpha ** 2)             # 1/ns
lam = G * (drive - 1)
Ic0 = 4 * const.e * alpha * barrier_energy / (const.hbar * efficiency)
current = drive * Ic0
K = prefactor(drive)
noise_factor = (drive - 1) / drive


def pulse_for(error):
    return np.log(delta * K * noise_factor / error) / (2 * lam)


t_pulse = pulse_for(target)
tau_pulse = G * t_pulse

# ---------- vector equation of motion, torque taken from the current ----------
torque_field = const.hbar * efficiency * current / (2 * const.e * Ms * volume)


def vector_motion(t, m):
    x, y, z = m
    cross = np.array([[0, -z, y], [z, 0, -x], [-y, x, 0]])   # cross @ v = m x v
    m_axis = cross[:, 2]
    torque = gamma * (-Bk * z * m_axis + torque_field * (cross @ m_axis))
    return np.linalg.solve(np.eye(3) - alpha * cross, torque)


def equator(t, m):
    return m[2]


equator.terminal = True
theta_start = 0.02
path = solve_ivp(vector_motion, (0, 30), [np.sin(theta_start), 0, np.cos(theta_start)],
                 method="DOP853", rtol=1e-9, atol=1e-11, events=equator)
t_cross = path.t_events[0][0]
K_vector = theta_start ** 2 * np.exp(2 * lam * t_cross)
assert abs(K_vector / K - 1) < 1e-3       # neglected terms are of order theta_start^2

# ---------- K(i) from the quadrature of the switching time ----------
for i in (1.3, 1.5, 2.0, 3.0, 6.0):
    start = 1e-4

    def integrand(s, i=i):
        th = np.exp(s)
        return th / (np.sin(th) * (i - 1 + 2 * np.sin(th / 2) ** 2))

    tau = quad(integrand, np.log(start), np.log(np.pi / 2), epsabs=1e-11, epsrel=1e-11,
               limit=200)[0]
    assert abs(start ** 2 * np.exp(2 * (i - 1) * tau) / prefactor(i) - 1) < 1e-5

# ---------- noise only before the pulse: full distribution, nonlinear motion ----------
back = solve_ivp(lambda s, th: -(drive - np.cos(th)) * np.sin(th), (0, tau_pulse),
                 [np.pi / 2], rtol=1e-10, atol=1e-14)
theta_crit = back.y[0, -1]


def boltzmann(th):
    return np.sin(th) * np.exp(-delta * np.sin(th) ** 2)


W_frozen = quad(boltzmann, 0, theta_crit, epsabs=0)[0] / quad(boltzmann, 0, np.pi / 2)[0]
W_frozen_law = delta * K * np.exp(-2 * lam * t_pulse)
assert abs(W_frozen / W_frozen_law - 1) < 2 / delta    # next order in 1/delta

# ---------- Fokker-Planck equation on the whole sphere ----------
N = 3000                                   # even: one cell face lies on the equator
faces = np.linspace(0, np.pi, N + 1)
u_face = np.cos(faces)
width = u_face[:-1] - u_face[1:]
u_mid = 0.5 * (u_face[:-1] + u_face[1:])


def bernoulli(z):
    small = np.abs(z) < 1e-8
    safe = np.where(small, 1.0, z)
    return np.where(small, 1 - z / 2, safe / np.expm1(safe))


def evolve(prob, dlt, i, duration):
    """Advance cell probabilities with an L-stable second-order implicit scheme."""
    potential = 2 * dlt * i * u_mid - dlt * u_mid ** 2
    jump = np.diff(potential)
    conduct = np.sin(faces[1:-1]) ** 2 / (2 * dlt) / (u_mid[:-1] - u_mid[1:])
    forward = conduct * bernoulli(jump) / width[:-1]
    backward = conduct * bernoulli(-jump) / width[1:]
    loss = np.zeros(N)
    loss[:-1] += forward
    loss[1:] += backward
    generator = diags([forward, -loss, backward], [-1, 0, 1])
    steps = int(np.ceil(200 * duration))
    g = 1 - 1 / np.sqrt(2)
    solver = splu((identity(N) - g * duration / steps * generator).tocsc())
    for _ in range(steps):
        stage = solver.solve(prob)
        prob = solver.solve(prob + (1 - g) / g * (stage - prob))
    return prob


def thermal_start(dlt):
    p = np.where(u_mid > 0, np.exp(-dlt * (1 - u_mid ** 2)), 0.0) * width
    return p / p.sum()


def unswitched(prob):
    return prob[:N // 2].sum()


def rate_shift(dlt, i):
    return (3 - i) / (dlt * (i - 1))


W_fp, ratio_fp, rate_fp = {}, {}, {}
for d in (delta, 240.0, 960.0):
    p = evolve(thermal_start(d), d, drive, 1.0)
    if d == 960.0:
        spread_fp = np.sum(p * 2 * (1 - u_mid))
        spread_law = (drive * np.exp(2 * (drive - 1)) - 1) / ((drive - 1) * d)
        assert abs(spread_fp / spread_law - 1) < 0.05   # small-angle law, finite angles
    p = evolve(p, d, drive, tau_pulse - 2.0)
    earlier = unswitched(p)
    p = evolve(p, d, drive, 1.0)
    W_fp[d] = unswitched(p)
    rate_fp[d] = np.log(earlier / W_fp[d])
    ratio_fp[d] = W_fp[d] / write_error(d, drive, 1.0, tau_pulse)
    assert abs(ratio_fp[d] - 1) < 30 / d    # leading-order law: error of order tau/delta
    if d == delta:
        W_relaxed = unswitched(evolve(p, d, 0.0, 5.0))
        assert abs(W_relaxed / W_fp[d] - 1) < 0.05
growth_with_delta = W_fp[960.0] / W_fp[240.0]
assert abs(growth_with_delta / 4 - 1) < 0.12

# decay rate and its finite-delta correction, at two overdrives
shift_fp = rate_fp[240.0] - 2 * (drive - 1)
assert abs(shift_fp / rate_shift(240.0, drive) - 1) < 0.25   # next order in 1/delta
low = 1.5
p = evolve(thermal_start(240.0), 240.0, low, 16.0)
earlier = unswitched(p)
W_low = unswitched(evolve(p, 240.0, low, 1.0))
shift_low = np.log(earlier / W_low) - 2 * (low - 1)
assert abs(shift_low / rate_shift(240.0, low) - 1) < 0.25
low_law = write_error(240.0, low, 1.0, 17.0) * np.exp(-17.0 * rate_shift(240.0, low))
assert abs(W_low / low_law - 1) < 0.25     # would be off threefold without noise factor

# ---------- size of neglected effects for the example ----------
RA, oxide, breakdown = 5e-12, 1.0e-9, 10.0      # ohm m^2, m, MV/cm (rough)
density = current / area
voltage = density * RA
field = voltage / oxide * 1e-8                  # MV/cm
lead, conductivity = 50e-9, 20.0                # m, W/(m K) (rough), two leads
heating = current * voltage * lead / (conductivity * area) / 2
hot_noise = (drive / (drive - 1)) / (1 + (1 + heating / T) / (drive - 1))
base = write_error(delta, drive, G, t_pulse)
less_current = write_error(delta, 0.95 * drive, G, t_pulse) / base
less_Bk = write_error(0.95 * delta, drive / 0.95, 0.95 * G, t_pulse) / base
T_hot = 398.0
hot_use = write_error(delta * T / T_hot, drive, G, t_pulse) / base
quantum = const.hbar * gamma * 1e9 * Bk / (const.k * T)
stiffness = 15e-12                              # J/m (rough)
wave = jnp_zeros(1, 1)[0] / (diameter / 2)
B_exchange = 2 * stiffness * wave ** 2 / Ms
mode_growth = ((drive - 1) * Bk - B_exchange) / ((drive - 1) * Bk)

# ---------- output ----------
print(f"diameter {diameter*1e9:.0f} nm, free layer {thickness*1e9:.1f} nm")
print(f"Ms {Ms/1e6:.1f} MA/m, Bk {Bk:.2f} T, damping {alpha:.3f}")
print(f"efficiency {efficiency:.1f}, temperature {T:.0f} K, overdrive i {drive:.1f}")
print(f"barrier energy {barrier_energy/const.e:.3f} eV")
print(f"stability factor delta {delta:.2f}")
print(f"rms initial angle {np.degrees(delta**-0.5):.2f} degrees")
print(f"critical current {Ic0*1e6:.1f} uA, write current {current*1e6:.1f} uA")
print(f"rate G {G:.4f} 1/ns, angle growth rate {lam:.4f} 1/ns")
print(f"error decay rate 2*lam {2*lam:.4f} 1/ns")
print(f"K {K:.4f}, from vector motion {K_vector:.4f}, pi^2/4 {np.pi**2/4:.4f}")
print(f"noise factor (i-1)/i {noise_factor:.3f}")
print(f"full prefactor C*delta {delta*K*noise_factor:.2f}")
for t in (5.0, 10.0, 15.0, 20.0):
    print(f"law: error at {t:.0f} ns {write_error(delta, drive, G, t):.3e}")
print(f"pulse for error 1e-6 {t_pulse:.2f} ns, for 1e-9 {pulse_for(1e-9):.2f} ns")
print(f"pulse per decade of error {np.log(10)/(2*lam):.3f} ns")
print(f"extra pulse for doubled delta, fixed i {np.log(2)/(2*lam):.3f} ns")
print(f"critical start angle at the 1e-6 pulse {np.degrees(theta_crit):.5f} degrees")
print(f"noise before pulse only: computed {W_frozen:.4e}, law {W_frozen_law:.4e}")
print(f"Fokker-Planck error at the 1e-6 pulse {W_fp[delta]:.4e}")
for d in W_fp:
    print(f"Fokker-Planck / law at delta {d:.1f}: {ratio_fp[d]:.4f}")
print(f"error ratio, delta 960 over 240, same pulse {growth_with_delta:.3f}")
print(f"mean square angle, delta 960, tau 1: {spread_fp:.5f}, law {spread_law:.5f} rad^2")
print(f"rate shift/G, delta 240, i 2.0: {shift_fp:.5f}, law {rate_shift(240, drive):.5f}")
print(f"rate shift/G, delta 240, i 1.5: {shift_low:.5f}, law {rate_shift(240, low):.5f}")
print(f"rate-shift factor on example error {np.exp(-tau_pulse*rate_shift(delta, drive)):.3f}")
print(f"error after relaxation / at pulse end {W_relaxed/W_fp[delta]:.4f}")
print(f"current density {density*1e-10:.2f} MA/cm2")
print(f"resistance-area {RA*1e12:.0f} ohm um2, oxide {oxide*1e9:.1f} nm")
print(f"voltage {voltage:.3f} V, barrier field {field:.2f} MV/cm")
print(f"barrier field / rough breakdown field of {breakdown:.0f} MV/cm {field/breakdown:.2f}")
print(f"leads: {lead*1e9:.0f} nm each, {conductivity:.0f} W/(m K)")
print(f"Joule heating {heating:.1f} K, error factor from hotter noise {hot_noise:.3f}")
print(f"error factor, current 5 % low {less_current:.2f}")
print(f"error factor, Bk 5 % low at same current {less_Bk:.3f}")
print(f"error factor at {T_hot:.0f} K, same i, Bk and Ms {hot_use:.3f}")
print(f"precession quantum / thermal energy {quantum:.5f}")
print(f"exchange stiffness {stiffness*1e12:.0f} pJ/m, mode field {B_exchange:.3f} T")
print(f"growth rate of first nonuniform mode / lam, no dipolar fields: {mode_growth:.3f}")
print("all tests passed")
```

Running it gives:

```
diameter 35 nm, free layer 1.5 nm
Ms 1.0 MA/m, Bk 0.35 T, damping 0.010
efficiency 0.6, temperature 300 K, overdrive i 2.0
barrier energy 1.576 eV
stability factor delta 60.97
rms initial angle 7.34 degrees
critical current 25.6 uA, write current 51.2 uA
rate G 0.6162 1/ns, angle growth rate 0.6162 1/ns
error decay rate 2*lam 1.2325 1/ns
K 1.5874, from vector motion 1.5876, pi^2/4 2.4674
noise factor (i-1)/i 0.500
full prefactor C*delta 48.40
law: error at 5 ns 9.695e-02
law: error at 10 ns 2.149e-04
law: error at 15 ns 4.528e-07
law: error at 20 ns 9.542e-10
pulse for error 1e-6 14.36 ns, for 1e-9 19.96 ns
pulse per decade of error 1.868 ns
extra pulse for doubled delta, fixed i 0.562 ns
critical start angle at the 1e-6 pulse 0.01038 degrees
noise before pulse only: computed 1.9833e-06, law 2.0000e-06
Fokker-Planck error at the 1e-6 pulse 8.9198e-07
Fokker-Planck / law at delta 61.0: 0.8920
Fokker-Planck / law at delta 240.0: 0.9705
Fokker-Planck / law at delta 960.0: 0.9923
error ratio, delta 960 over 240, same pulse 4.090
mean square angle, delta 960, tau 1: 0.01444, law 0.01435 rad^2
rate shift/G, delta 240, i 2.0: 0.00411, law 0.00417
rate shift/G, delta 240, i 1.5: 0.01206, law 0.01250
rate-shift factor on example error 0.865
error after relaxation / at pulse end 1.0022
current density 5.32 MA/cm2
resistance-area 5 ohm um2, oxide 1.0 nm
voltage 0.266 V, barrier field 2.66 MV/cm
barrier field / rough breakdown field of 10 MV/cm 0.27
leads: 50 nm each, 20 W/(m K)
Joule heating 17.7 K, error factor from hotter noise 0.971
error factor, current 5 % low 5.19
error factor, Bk 5 % low at same current 0.438
error factor at 398 K, same i, Bk and Ms 0.754
precession quantum / thermal energy 0.00157
exchange stiffness 15 pJ/m, mode field 0.332 T
growth rate of first nonuniform mode / lam, no dipolar fields: 0.051
all tests passed
```
